# Ranking post-CCSD(T) terms from the (T) share of atomization energies: test program

```python
# Result under test: the share of the atomization energy due to (T),
#   P = 100 * (TAE[CCSD(T)] - TAE[CCSD]) / TAE[CCSD(T)],
# is smallest for H2O, intermediate for N2 and large for F2 and O3.
# TAE = sum of atomic energies minus molecular energy (1s cores frozen).
# Residual = E[CCSD(T)] - E[FCI]. For molecules both use the same orbital
# space. For atoms CCSD(T) freezes a UHF 1s core and FCI a ROHF one, and
# this core difference is not negligible beside the atomic residual.
# Energies are in hartree internally and in kcal/mol when printed.
import numpy as np
from scipy import constants
from pyscf import gto, scf, cc, mp, mcscf, ao2mo, lib

lib.num_threads(1)
KCAL = (constants.physical_constants["Hartree energy"][0]
        * constants.Avogadro / (1000 * constants.calorie))
BASIS = "cc-pVDZ"
SPIN = {"H": 1, "N": 3, "O": 2, "F": 1}


def bent(center, end, length, angle):
    half = np.radians(angle / 2)
    x, z = length * np.sin(half), length * np.cos(half)
    return [(center, (0, 0, 0)), (end, (x, 0, z)), (end, (-x, 0, z))]


OH, HOH, NN, FF, OO, OOO = 0.96, 104.5, 1.10, 1.41, 1.28, 117.0
MOLECULES = {
    "H2O": bent("O", "H", OH, HOH),
    "N2": [("N", (0, 0, 0)), ("N", (0, 0, NN))],
    "F2": [("F", (0, 0, 0)), ("F", (0, 0, FF))],
    "O3": bent("O", "O", OO, OOO),
}


def mean_field(atoms, basis, spin=0, method=scf.RHF):
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = method(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def coupled_cluster(mf, frozen, orbitals=None):
    """Return the solver and the HF, CCSD and CCSD(T) total energies."""
    solver = cc.CCSD(mf, frozen=frozen, mo_coeff=orbitals)
    solver.conv_tol = 1e-9
    solver.conv_tol_normt = 1e-6
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    ccsd = mf.e_tot + solver.e_corr
    return solver, np.array([mf.e_tot, ccsd, ccsd + solver.ccsd_t()])


def atom_energies(symbol, basis):
    mf = mean_field([(symbol, (0, 0, 0))], basis, SPIN[symbol], scf.UHF)
    if symbol == "H":
        return np.full(3, mf.e_tot)
    return coupled_cluster(mf, 1)[1]


def heavy_count(atoms):
    return sum(symbol != "H" for symbol, _ in atoms)


def antisymmetrized(x):
    """Spatial x[p,q,r,s], spins p=r and q=s, to spin orbitals."""
    for axis in range(4):
        x = np.repeat(x, 2, axis=axis)
    s = [np.arange(n) % 2 for n in x.shape]
    same_pr = s[0][:, None] == s[2][None, :]
    same_qs = s[1][:, None] == s[3][None, :]
    x = x * same_pr[:, None, :, None] * same_qs[None, :, None, :]
    return x - x.transpose(0, 1, 3, 2)


def explicit_triples(mf, solver, ncore):
    """(T) energy as an explicit sum over spin-orbital triples."""
    orbitals = mf.mo_coeff[:, ncore:]
    n = orbitals.shape[1]
    eri = ao2mo.restore(1, ao2mo.kernel(mf.mol, orbitals), n)
    g = antisymmetrized(eri.transpose(0, 2, 1, 3))
    t2 = antisymmetrized(solver.t2)
    t1 = np.repeat(np.repeat(solver.t1, 2, axis=0), 2, axis=1)
    t1 = t1 * (np.arange(t1.shape[0])[:, None] % 2
               == np.arange(t1.shape[1])[None, :] % 2)
    o = t1.shape[0]
    eps = np.repeat(mf.mo_energy[ncore:], 2)
    ev = eps[o:]
    vsum = ev[:, None, None] + ev[None, :, None] + ev[None, None, :]
    vovv, ovoo, oovv = g[o:, :o, o:, o:], g[:o, o:, :o, :o], g[:o, :o, o:, o:]

    def connected(i, j, k):
        return (np.tensordot(t2[j, k], vovv[:, i], axes=(1, 0))
                - np.tensordot(ovoo[:, :, j, k], t2[i], axes=(0, 0)))

    def disconnected(i, j, k):
        return t1[i][:, None, None] * oovv[j, k][None, :, :]

    def permuted(f, i, j, k):
        x = f(i, j, k) - f(j, i, k) - f(k, j, i)
        return x - x.transpose(1, 0, 2) - x.transpose(2, 1, 0)

    energy = 0.0
    for i in range(o):
        for j in range(i + 1, o):
            for k in range(j + 1, o):
                wc = permuted(connected, i, j, k)
                wd = permuted(disconnected, i, j, k)
                gap = eps[i] + eps[j] + eps[k] - vsum
                energy += np.sum(wc * (wc + wd) / gap) / 6
    return energy


def window_residual(mf, heavy, nvirtual=5):
    """Compare CCSD(T) and FCI in a window of natural virtual orbitals."""
    inactive = 2 * heavy  # the 1s-like and 2s-like orbitals
    nocc = mf.mol.nelectron // 2
    pert = mp.MP2(mf, frozen=inactive)
    pert.kernel()
    density = pert.make_rdm1()[nocc:, nocc:]
    occupation, vectors = np.linalg.eigh(density)
    occupation, vectors = occupation[::-1], vectors[:, ::-1]
    energies = np.diag(mf.mo_energy[nocc:])
    blocks = []
    for part in (vectors[:, :nvirtual], vectors[:, nvirtual:]):
        rotation = np.linalg.eigh(part.T @ energies @ part)[1]
        blocks.append(mf.mo_coeff[:, nocc:] @ part @ rotation)
    orbitals = np.hstack([mf.mo_coeff[:, :nocc]] + blocks)
    frozen = list(range(inactive))
    frozen += list(range(nocc + nvirtual, orbitals.shape[1]))
    total = coupled_cluster(mf, frozen, orbitals)[1]
    nactive = nocc - inactive
    cas = mcscf.CASCI(mf, nactive + nvirtual, 2 * nactive)
    cas.fcisolver.conv_tol = 1e-9
    exact_in_window = cas.kernel(orbitals)[0]
    return (total[2] - exact_in_window, total[2] - total[1],
            2 * nactive, nactive + nvirtual,
            occupation[nvirtual - 1], occupation[nvirtual])


# Atomization energies and the diagnostic in two bases
percent, tae, fields = {}, {}, {}
for basis in (BASIS, "6-31G"):
    atoms = {symbol: atom_energies(symbol, basis) for symbol in SPIN}
    if basis == BASIS:
        main_atoms = atoms
    for name, geometry in MOLECULES.items():
        mf = mean_field(geometry, basis)
        solver, total = coupled_cluster(mf, heavy_count(geometry))
        value = sum(atoms[symbol] for symbol, _ in geometry) - total
        percent[basis, name] = 100 * (value[2] - value[1]) / value[2]
        tae[basis, name] = value * KCAL
        if basis == BASIS:
            fields[name] = mf
            if name == "H2O":
                library_triples = total[2] - total[1]
                explicit = explicit_triples(mf, solver, 1)

assert abs(library_triples - explicit) < 1e-7
p = {name: percent[BASIS, name] for name in MOLECULES}
assert 0 < p["H2O"] < p["N2"] < min(p["F2"], p["O3"])

# Additivity for two distant atoms with all open-shell spins parallel
pair = mean_field([("N", (0, 0, 0)), ("N", (0, 0, 100.0))],
                  BASIS, 6, scf.UHF)
pair_energy = coupled_cluster(pair, 2)[1]
additivity_error = np.max(np.abs(pair_energy - 2 * main_atoms["N"]))
assert additivity_error < 1e-6

# Atomic CCSD(T) against frozen-core FCI in the full basis
atomic_residual = {}
for symbol in ("N", "O", "F"):
    mf = mean_field([(symbol, (0, 0, 0))], BASIS, SPIN[symbol], scf.ROHF)
    na, nb = mf.mol.nelec
    full = mcscf.CASCI(mf, mf.mol.nao - 1, (na - 1, nb - 1))
    full.fcisolver.conv_tol = 1e-8
    atomic_residual[symbol] = main_atoms[symbol][2] - full.kernel()[0]
    # One kcal/mol also covers the UHF/ROHF frozen-core difference.
    assert abs(atomic_residual[symbol]) * KCAL < 1.0

# Molecular CCSD(T) against FCI in the same truncated orbital space
window = {name: window_residual(fields[name], heavy_count(geometry))
          for name, geometry in MOLECULES.items()}
assert max(window, key=lambda name: abs(window[name][0])) == "O3"

print(f"H2O geometry: OH {OH:.2f} angstrom, angle {HOH:.1f} degree")
print(f"N2 bond {NN:.2f} angstrom; F2 bond {FF:.2f} angstrom")
print(f"O3 geometry: OO {OO:.2f} angstrom, angle {OOO:.1f} degree")
print(f"1 hartree = {KCAL:.4f} kcal/mol")
print(f"{BASIS} atomization energies in kcal/mol; P in percent")
print("molecule       HF     CCSD  CCSD(T)  (T) part        P")
for name in MOLECULES:
    h, s, t = tae[BASIS, name]
    print(f"{name:8s} {h:8.2f} {s:8.2f} {t:8.2f} {t-s:9.2f} {p[name]:8.2f}")
print("6-31G: CCSD(T) atomization energy, (T) part in kcal/mol; P in percent")
for name in MOLECULES:
    h, s, t = tae["6-31G", name]
    print(f"{name:8s} {t:8.2f} {t-s:8.2f} {percent['6-31G', name]:8.2f}")
print("Ranking by P:", " > ".join(sorted(p, key=p.get, reverse=True)))
absolute = {name: tae[BASIS, name][2] - tae[BASIS, name][1]
            for name in MOLECULES}
print("Ranking by (T) part:",
      " > ".join(sorted(absolute, key=absolute.get, reverse=True)))
print("Window: electrons, orbitals; (T) energy and residual in kcal/mol")
for name, (res, triples, ne, no, kept, dropped) in window.items():
    print(f"{name:8s} {ne:3d} {no:3d} {triples*KCAL:9.3f} {res*KCAL:9.3f}")
print("Natural occupations in electrons: last kept, first dropped")
for name, row in window.items():
    print(f"{name:8s} {row[4]:.5f} {row[5]:.5f}")
print("Ranking by absolute window residual:",
      " > ".join(sorted(window, key=lambda m: abs(window[m][0]),
                        reverse=True)))
print("Atomic residual, UHF core in CCSD(T), ROHF core in FCI, in kcal/mol")
for symbol, residual in atomic_residual.items():
    print(f"{symbol:8s} {residual*KCAL:8.3f}")
print(f"H2O (T) energy, library:      {library_triples:.8f} hartree")
print(f"H2O (T) energy, explicit sum: {explicit:.8f} hartree")
print(f"Largest additivity error for two N: {additivity_error:.1e} hartree")
print("tests ok")
```

It prints:

```
H2O geometry: OH 0.96 angstrom, angle 104.5 degree
N2 bond 1.10 angstrom; F2 bond 1.41 angstrom
O3 geometry: OO 1.28 angstrom, angle 117.0 degree
1 hartree = 627.5095 kcal/mol
cc-pVDZ atomization energies in kcal/mol; P in percent
molecule       HF     CCSD  CCSD(T)  (T) part        P
H2O        148.05   207.26   208.70      1.44     0.69
N2         107.66   193.17   199.87      6.70     3.35
F2         -40.55    21.98    26.51      4.53    17.08
O3         -71.49    93.00   112.83     19.84    17.58
6-31G: CCSD(T) atomization energy, (T) part in kcal/mol; P in percent
H2O        178.62     0.41     0.23
N2         165.33     4.57     2.76
F2          16.67     2.82    16.93
O3          54.79    16.08    29.34
Ranking by P: O3 > F2 > N2 > H2O
Ranking by (T) part: O3 > N2 > F2 > H2O
Window: electrons, orbitals; (T) energy and residual in kcal/mol
H2O        6   8    -0.078     0.191
N2         6   8    -0.537     0.803
F2        10  10    -0.685     0.674
O3        12  11    -6.820     1.919
Natural occupations in electrons: last kept, first dropped
H2O      0.00445 0.00414
N2       0.00434 0.00378
F2       0.00968 0.00425
O3       0.01269 0.00810
Ranking by absolute window residual: O3 > N2 > F2 > H2O
Atomic residual, UHF core in CCSD(T), ROHF core in FCI, in kcal/mol
N           0.031
O           0.072
F           0.101
H2O (T) energy, library:      -0.00304659 hartree
H2O (T) energy, explicit sum: -0.00304659 hartree
Largest additivity error for two N: 7.7e-09 hartree
tests ok
```
